\section*{Exposure Needed to Saturate a Surface with Langmuir Blocking}

\section{Problem}

In atomic layer epitaxy and related pulsed growth, a precursor gas is admitted until the surface has taken up nearly all it can hold. The gas is then purged, and a second reactant prepares the surface for the next cycle. The precursor pulse must be long enough to fill the surface even where molecules stick poorly.

Consider a surface of identical adsorption sites, all empty at first. Molecules strike the sites at random. A molecule that strikes an empty site sticks with probability $s_0=0.01$ and fills that site; otherwise it returns to the gas. A molecule that strikes a filled site also returns to the gas. This is one-site Langmuir blocking. Nothing desorbs during the pulse.

Let $\theta$ be the fraction of sites filled, and let $N$ be the number of molecules that have struck the surface, divided by the number of sites. $N$ counts all impacts, including those that do not lead to adsorption.

\begin{enumerate}
\item How large must $N$ be for 99 per cent of the sites to be filled?
\item What pulse time and dose does this mean for TiCl$_4$ at a partial pressure of $0.010$ Torr over a flat TiN surface at 673 K, with $S=1.5\times10^{14}$ sites per cm$^2$?
\item How far do the answers move if the blocking law, the gas supply or the neglect of desorption is changed?
\end{enumerate}

\section{First estimate by scaling}

On the empty surface one impact in $1/s_0=100$ leads to adsorption. If this remained true throughout, placing 0.99 molecule per site would take
\begin{equation}
N_{\rm no\ block}=\frac{0.99}{s_0}=99 .
\end{equation}
Blocking can only lower the sticking probability, so this is a lower bound. It is a poor one, because at 99 per cent coverage the sticking probability has dropped to $0.01\times0.01=10^{-4}$.

A better estimate follows the empty fraction $e=1-\theta$ as it is halved again and again. To go from $e$ to $e/2$, a number $e/2$ of molecules per site must stick. During this stage the sticking probability lies between $s_0e$ at the start and $s_0e/2$ at the end. The impacts needed for one halving therefore satisfy
\begin{equation}
\frac{e/2}{s_0e}=\frac{1}{2s_0}=50
\;<\;\Delta N\;<\;
\frac{e/2}{s_0e/2}=\frac{1}{s_0}=100 .
\end{equation}
The empty fraction has cancelled. Later halvings place fewer molecules, but their sticking probability is lower in the same proportion, so each halving has the same bounds.

The goal is $e=1/100$. Six halvings give $1/64$, which is not enough, and seven give $1/128$, which is more than enough. Hence
\begin{equation}
6\times50=300\;<\;N_{99}\;<\;7\times100=700 .
\end{equation}
The middle of this range, about 500 impacts per site, serves as the estimate.

\section{Exact solution of the model}

\subsection{Rate equation}

Take $M$ sites. One impact raises $N$ by $1/M$. It finds an empty site with probability $1-\theta$ and then sticks with probability $s_0$, in which case $\theta$ rises by $1/M$. The mean change of $\theta$ per impact is thus $s_0(1-\theta)/M$. Division by the change of $N$ gives, for large $M$,
\begin{equation}
\frac{d\theta}{dN}=s_0(1-\theta).
\label{eq:rate}
\end{equation}
The right-hand side is the sticking probability at coverage $\theta$. Separating the variables and integrating from the empty surface,
\begin{equation}
\int_0^{\theta}\frac{d\theta'}{1-\theta'}=s_0\int_0^N dN'
\quad\Longrightarrow\quad
-\ln(1-\theta)=s_0N .
\end{equation}
The minus sign comes from the derivative of $1-\theta'$. Solving for the coverage,
\begin{equation}
\theta=1-e^{-s_0N},\qquad
N=\frac{1}{s_0}\ln\frac{1}{1-\theta}.
\label{eq:main}
\end{equation}
At $\theta=0.99$ the argument of the logarithm is 100, so
\begin{equation}
N_{99}=\frac{\ln 100}{s_0}=\frac{4.6052}{0.01}=460.5 .
\end{equation}
About 460 incident molecules per site are needed.

\subsection{The same result from a single site}

The exponential can also be found without a differential equation. A given site is struck by a given molecule with probability $1/M$, and it is filled by that molecule, if still empty, with probability $s_0/M$. After $MN$ impacts the probability that it is still empty is
\begin{equation}
1-\theta=\left(1-\frac{s_0}{M}\right)^{MN}\longrightarrow e^{-s_0N}
\qquad (M\to\infty).
\end{equation}
A site that has been struck $N$ times on average has had $s_0N$ successful chances on average, and the exponential is the Poisson probability of no success. The last sites are slow to fill because random impacts do not seek them out.

A finite surface scatters about this mean. In a random-number simulation with 40\,000 sites, which follows the stated impact rules, the coverage was 0.6288 after 100 impacts per site and 0.9905 after 460.5. Equation~\eqref{eq:main} gives 0.6321 and 0.9900. For independent sites the expected scatter is $\sqrt{\theta(1-\theta)/M}$, about 0.0024 in the first case and 0.0005 in the second, so the differences are of the size that chance produces.

\section{Comparison of estimate and solution}

The estimate of 500 is about 9 per cent above the exact value. By Eq.~\eqref{eq:main}, each halving of the empty fraction costs $\ln2/s_0=69.3$ impacts per site, which lies between the bounds of 50 and 100. This places the exact value inside the range from 300 to 700, but how close the middle of the range comes depends on the target. For an empty fraction of $1/65$, which also lies between six and seven halvings, the estimate would again be 500, while the exact value is 417.

The estimate without blocking fails by the factor
\begin{equation}
\frac{N_{99}}{0.99/s_0}=\frac{\ln100}{0.99}=4.652 .
\end{equation}
Equivalently, the sticking probability averaged over all impacts of the pulse is $0.99/460.5=0.00215$, about a fifth of its initial value.

The exposures for several targets show where the impacts go:
\begin{center}
\begin{tabular}{cc}
coverage & impacts per site\\
0.500 & 69.3\\
0.900 & 230.3\\
0.990 & 460.5\\
0.999 & 690.8
\end{tabular}
\end{center}
Each factor of ten in the empty fraction costs $\ln10/s_0=230.3$ impacts per site. Half of the exposure for 99 per cent is therefore spent on the step from 90 to 99 per cent, which places 9 per cent of a full layer.

The table also shows how a saturating pulse evens out the growth. If one part of a wafer receives 460.5 impacts per site and another part receives half as many, their coverages are 0.99 and 0.90. A factor of two in exposure has become a difference of about 9 per cent in uptake. At small exposure, where $\theta\simeq s_0N$, the same factor of two would appear in full.

Since $N\propto1/s_0$ at fixed target coverage, an error in the sticking probability passes directly into the exposure. The permitted empty fraction enters only through a logarithm: making it ten times smaller, from 1 to 0.1 per cent, raises the exposure by half.

\section{Pulse time and dose for TiCl$_4$}

The number $N_{99}$ contains no pressure, temperature or site density. These enter when impacts are converted to time. Let $n_0$ be the density of precursor molecules, $m$ their mass and $v$ the velocity component toward the surface. For a Maxwell distribution the incident flux is
\begin{align}
F&=n_0\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}\,dv
\nonumber\\
&=n_0\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=n_0\sqrt{\frac{kT}{2\pi m}}
=\frac{p}{\sqrt{2\pi mkT}},
\end{align}
where the last step uses $n_0=p/kT$, with $p$ the partial pressure of the precursor. At constant flux $N=Ft/S$, so the pulse time and the dose are
\begin{equation}
t=\frac{NS}{F},\qquad pt=NS\sqrt{2\pi mkT}.
\end{equation}

With $m=189.67$ u, $T=673$ K and $p=0.010$ Torr, the flux is $F=9.832\times10^{17}$ cm$^{-2}$\,s$^{-1}$. Each site is struck
\begin{equation}
\frac{F}{S}=\frac{9.832\times10^{17}}{1.5\times10^{14}}\ {\rm s^{-1}}
=6555\ {\rm s^{-1}}
\end{equation}
times per second, and
\begin{equation}
t_{99}=\frac{460.5}{6555\ {\rm s^{-1}}}=70.3\ {\rm ms},\qquad
pt_{99}=7.0\times10^{-4}\ {\rm Torr\,s}.
\end{equation}
One langmuir is $10^{-6}$ Torr\,s, so the dose is about 700 langmuir. The third digit of the time is kept for the comparisons below; the rough site density does not justify it as a prediction.

This assumes that the gas near the surface is as hot as the wafer. At fixed pressure $F\propto T^{-1/2}$, so gas that reached the surface still at 300 K would shorten the pulse to $70.3\sqrt{300/673}=46.9$ ms, with $s_0$ held fixed. This is a limiting case: in about 1 Torr of nitrogen the mean free path is at most of the order of 0.1 mm, and the gas next to the wafer is close to the wafer temperature. In either case the required 460 impacts per site do not change.

\section{Changes to the assumptions}

\subsection{A molecule that needs two sites}

Suppose that a molecule needs two empty sites and fills both. In a mean-field description, in which the two sites are a random pair, both are empty with probability $(1-\theta)^2$. Each adsorbed molecule now fills two sites, so
\begin{equation}
\frac{d\theta}{dN}=2s_0(1-\theta)^2 .
\end{equation}
Integration from the empty surface gives
\begin{equation}
\frac{1}{1-\theta}-1=\frac{\theta}{1-\theta}=2s_0N,
\qquad
N_{99}=\frac{0.99}{2\times0.01\times0.01}=4950 .
\end{equation}
This is more than ten times the one-site value, although the initial sticking probability is the same. The approach to saturation is now algebraic: for a small empty fraction, $1-\theta\simeq1/(2s_0N)$, and a further factor of ten in the empty fraction costs ten times the exposure. The figure of 460 thus belongs to one-site blocking and does not follow from the initial sticking alone. If the two sites must be neighbours and adsorbed molecules cannot move, isolated empty sites are left that no molecule can fill. On a square lattice the filling then stops at about 91 per cent, so 99 per cent is never reached, however long the pulse.

\subsection{Supply through the carrier gas}

If the precursor is dilute in about 1 Torr of nitrogen, it must diffuse to the wafer. Take a layer of thickness $L=1.0$ cm and a diffusivity $D=250$ cm$^2$/s, both rough values. Let $x$ be the distance from the wafer, and let the density be held at $n_0$ at $x=L$. While the surface is empty, it removes molecules at the rate $s_0\bar v n_w/4$ per area, where $n_w$ is the density at the wall and $\bar v=\sqrt{8kT/\pi m}=274$ m/s is the mean speed. With this $\bar v$, $n_0\bar v/4$ equals the flux $F$ found above. In a steady state diffusion supplies the same amount:
\begin{equation}
\frac{D(n_0-n_w)}{L}=\frac{s_0\bar v}{4}n_w
\quad\Longrightarrow\quad
\frac{n_w}{n_0}=\frac{1}{1+s_0\bar vL/4D}=\frac{1}{1+0.274}=0.785 .
\end{equation}
In this steady state the wall density is about a fifth too low. It is not quite reached, because sites fill while the profile is being set up: the diffusion time $L^2/D=4$ ms is not short against the filling time $S/(s_0F)=15$ ms. For a layer that is full at the start, the wall density falls to about $0.82\,n_0$ near 4 ms. The shortage then fades as the sites fill.

The total delay follows from the deficit $u=n_0-n$, which obeys
\begin{equation}
\frac{\partial u}{\partial t}=D\frac{\partial^2u}{\partial x^2},\qquad
u(L,t)=0,\qquad
-D\left.\frac{\partial u}{\partial x}\right|_{0}=S\frac{d\theta}{dt}.
\end{equation}
The last condition equates the diffusive supply to the uptake. Define $U(x)=\int_0^t u\,dt'$ and integrate the diffusion equation over the pulse:
\begin{equation}
D\,U''(x)=u(x,t)-u(x,0).
\end{equation}
If the layer is full of precursor at the start, $u(x,0)=0$. At the end the surface takes up little, and $u(x,t)$ is small compared with $n_0$. Then $U''\simeq0$, the slope is $U'=-S\theta/D$ throughout, and $U(L)=0$ gives $U(0)=S\theta L/D$. The impacts at the wall are
\begin{equation}
SN=\frac{\bar v}{4}\int_0^t n(0,t')\,dt'
=\frac{\bar v}{4}\left[n_0t-U(0)\right].
\end{equation}
Since $N$ must still reach $N_{99}$, the pulse is longer by $U(0)/n_0$. With $n_0=1.435\times10^{14}$ cm$^{-3}$,
\begin{equation}
\Delta t=\frac{\theta SL}{Dn_0}
=\frac{0.99\times1.5\times10^{14}\times1.0}{250\times1.435\times10^{14}}\ {\rm s}
=4.14\ {\rm ms}.
\end{equation}
If the layer is empty of precursor at the start, $u(x,0)=n_0$ and $U''\simeq-n_0/D$. Integrating twice with the same boundary conditions adds $n_0L^2/2D$ to $U(0)$, hence $L^2/2D=2.0$ ms to the pulse. The total delay is then 6.14 ms.

A numerical solution of the diffusion equation coupled to the filling surface, with the layer divided into 40 finite volumes, gives pulses of 74.39 ms and 76.39 ms for the two starts, in agreement with these delays. In both runs the wall has received 460.5 impacts per site when the coverage reaches 0.99. Slow supply changes the time at which the impacts arrive, not the number required.

\subsection{Desorption}

Let filled sites empty at the rate $k_d=\nu e^{-E/kT}$, and let $a=s_0F/S=65.5$ s$^{-1}$ be the filling rate of an empty site. Then
\begin{equation}
\frac{d\theta}{dt}=a(1-\theta)-k_d\theta
=(a+k_d)(\theta_\infty-\theta),\qquad
\theta_\infty=\frac{a}{a+k_d}.
\end{equation}
Integration from $\theta=0$ gives
\begin{equation}
t=-\frac{1}{a+k_d}\ln\left(1-\frac{\theta}{\theta_\infty}\right).
\end{equation}
For the illustrative values $\nu=10^{13}$ s$^{-1}$ and $E=2.0$ eV, $k_d=1.05\times10^{-2}$ s$^{-1}$ and $\theta_\infty=0.99984$. The pulse for 99 per cent is longer by 0.33 per cent, which is negligible here. The purge needs a separate check: without supply the coverage decays as $e^{-k_dt}$, and a purge of 1 s would lower it from 0.990 to 0.980.

As $E$ is lowered the pulse lengthens, by about 15 per cent at 1.80 eV, and the target is lost altogether when the ceiling $\theta_\infty$ comes down to it. Setting $\theta_\infty=0.99$ gives $k_d=a/99$, or
\begin{equation}
E=kT\ln\frac{99\,\nu}{a}=1.76\ {\rm eV}.
\end{equation}
At this energy 99 per cent is approached but not reached in a finite time, and at lower energies it lies above the ceiling. The limit holds for this temperature, pressure and $\nu$; a higher pressure raises $a$ and lowers it. It concerns the pulse alone. A purge of 1 s would lower the coverage from 0.99 to 0.71 at 1.80 eV and to 0.51 at 1.76 eV, whatever the pulse pressure, so for a purge of this length the purge sets the stricter demand on $E$.

\section{Relation to a real process}

TiN is grown from TiCl$_4$ and ammonia at temperatures near the one used here. If each filled site leaves one Ti atom, the chosen site density can be turned into a thickness. With four Ti atoms per cubic cell of edge $a_0=0.424$ nm, it is $Sa_0^3/4=0.0286$ nm per cycle. A few hundredths of a nanometre per cycle is the rough size for this process. This agreement reflects the choice of $S$, which is only about 13 per cent of the $2/a_0^2=1.1\times10^{15}$ Ti atoms per cm$^2$ in a (100) plane. The sites of the model are thus effective sites, not lattice sites. The sticking probability of 0.01 is an assumption of the problem, not a measured property of TiCl$_4$. On a real surface the sites differ, and chlorine left by adsorbed molecules can cover neighbouring sites, so one-site blocking is also an assumption that would have to be checked. In the mean-field two-site model the requirement rises from 460 to 4950 impacts per site; if molecules need neighbouring sites and cannot move, 99 per cent may not be reached at all. For the values used here, diffusion through the 1 cm layer lengthens the pulse by 6 to 9 per cent, provided that the gas flow keeps the density at the outer edge of the layer at $n_0$. The layer itself holds only $1.4\times10^{14}$ precursor molecules per cm$^2$, slightly fewer than the surface takes up, so a weak flow over a large wafer can lengthen the pulse much more. The results are for a flat surface; in a deep trench the exposure varies with depth, and the 460 impacts per site must be reached at the bottom.
